# Strengths, polarization and centroid of weak-field Zeeman components: test program

```python
"""Weak-field Zeeman components of an electric-dipole line J' -> J.

Result under test: with p = M' - M (0: pi, +1/-1: sigma) the strengths
s_p = 3 * (3j symbol)^2 have simple closed forms and sum to 1 for each p.
For equally populated upper sublevels the integrated line is therefore
unpolarized and isotropic. Its centroid, summed over two polarizations, has
no shift linear in b = mu_B * B. A detector of helicity h at angle theta to
the field sees the centroid h * g_eff * b * cos(theta).
Field mixing, the cubic frequency factor and thermal populations change
only the circular polarization at first order in b.

Independent road: spin-orbit plus Zeeman Hamiltonians of a d and a p electron
are diagonalized in the uncoupled basis; dipole elements come from quadrature.
All energies are in eV. The radial dipole integral cancels in every ratio.
"""
from math import factorial
import numpy as np
from scipy import constants
from scipy.special import lpmv
from sympy import Rational
from sympy.physics.wigner import wigner_3j

LINE = 2.0            # zero-field line energy
SPLIT_D = 0.005       # upper fine-structure splitting
SPLIT_P = 0.010       # lower fine-structure splitting
FIELD = 5.0e-5        # mu_B * B
THERMAL = 0.025       # k_B * T for the thermal test
TINY = 1.0e-7         # field energy for first-order limits


def strength(j, J, m, p):
    """Closed form of s_p for upper (j, m) and lower (J, m - p)."""
    x = p * m
    if J == j - 1:
        value = j**2 - m**2 if p == 0 else (j + x) * (j + x - 1) / 2
        norm = j * (2*j - 1)
    elif J == j:
        value = m**2 if p == 0 else (j + x) * (j - x + 1) / 2
        norm = j * (j + 1)
    else:
        value = (j+1)**2 - m**2 if p == 0 else (j-x+1) * (j-x+2) / 2
        norm = (j + 1) * (2*j + 3)
    return 3 * value / (norm * (2*j + 1))


def lande(J, L, S):
    return 1 + (J*(J+1) + S*(S+1) - L*(L+1)) / (2*J*(J+1))


# Exact comparison with 3j symbols, including both sum rules and first moments.
cases = 0
for twice_j in range(8):
    j = Rational(twice_j, 2)
    for J in (j - 1, j, j + 1):
        if J < abs(j - 1) or j + J < 1:
            continue
        cases += 1
        ms = [-j + k for k in range(twice_j + 1)]
        table = {}
        for m in ms:
            for p in (-1, 0, 1):
                table[m, p] = 3 * wigner_3j(J, 1, j, -(m-p), -p, m)**2
                assert table[m, p] == strength(j, J, m, p)
            assert sum(table[m, p] for p in (-1, 0, 1)) == 3 / (2*j + 1)
        X = j*(j+1) - J*(J+1)
        for p in (-1, 0, 1):
            assert sum(table[m, p] for m in ms) == 1
            assert sum(m * table[m, p] for m in ms) == p * (2 + X) / 4


def angular_momentum(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j*(j+1) - m[1:]*(m[1:]+1)), 1)
    return (plus + plus.T)/2, (plus - plus.T)/(2j), np.diag(m)


def harmonic(l, m, u, phi):
    k = abs(m)
    norm = np.sqrt((2*l+1)/(4*np.pi) * factorial(l-k)/factorial(l+k))
    y = norm * lpmv(k, l, u) * np.exp(1j*k*phi)
    return y if m >= 0 else (-1)**k * y.conj()


def dipole_matrix(l_low, l_up):
    nodes, weights = np.polynomial.legendre.leggauss(8)
    angles = np.arange(16) * 2*np.pi/16
    u, phi = np.meshgrid(nodes, angles, indexing="ij")
    area = weights[:, None] * 2*np.pi/16
    rho = np.sqrt(1 - u**2)
    unit = (rho*np.cos(phi), rho*np.sin(phi), u)
    result = []
    for component in unit:
        block = [[np.sum(area * harmonic(l_low, a, u, phi).conj()
                         * component * harmonic(l_up, c, u, phi))
                  for c in range(l_up, -l_up-1, -1)]
                 for a in range(l_low, -l_low-1, -1)]
        result.append(np.kron(np.array(block), np.eye(2)))
    return np.array(result)


DIPOLE = dipole_matrix(1, 2)


def manifold(l, splitting, b):
    """Shifts, vectors and M values of the j = l + 1/2 level."""
    orbital = [np.kron(a, np.eye(2)) for a in angular_momentum(l)]
    spin = [np.kron(np.eye(2*l+1), a) for a in angular_momentum(0.5)]
    coupling = splitting / (l + 0.5)
    H = coupling * sum(a @ c for a, c in zip(orbital, spin))
    H = H + b * (orbital[2] + 2*spin[2])
    energy, vectors = np.linalg.eigh(H)
    energy, vectors = energy[-(2*l+2):], vectors[:, -(2*l+2):]
    jz = orbital[2] + spin[2]
    M = np.einsum("au,ab,bu->u", vectors.conj(), jz, vectors).real
    return energy - coupling*l/2, vectors, M


def emission(b, cubic=True, kT=None):
    """Dipole vectors, detunings, weights and M values of all components."""
    e_up, v_up, m_up = manifold(2, SPLIT_D, b)
    e_low, v_low, m_low = manifold(1, SPLIT_P, b)
    d = np.einsum("af,iab,bu->ifu", v_low.conj(), DIPOLE, v_up)
    detuning = e_up[None, :] - e_low[:, None]
    population = np.ones(6) if kT is None else np.exp(-e_up/kT)
    weight = np.ones((4, 1)) * population / population.sum()
    if cubic:
        weight = weight * (1 + detuning/LINE)**3
    return d, detuning, weight, m_up, m_low


def tensor(d, weight):
    return np.einsum("fu,ifu,jfu->ij", weight, d, d.conj())


def moments(b, cubic=True, kT=None):
    d, detuning, weight, _, _ = emission(b, cubic, kT)
    return tensor(d, weight), tensor(d, weight*detuning)


def through(T, e):
    return (e.conj() @ T @ e).real


def both(T, theta):
    """Signal summed over two orthogonal polarizations."""
    n = np.array([np.sin(theta), 0, np.cos(theta)])
    return (np.trace(T) - n @ T @ n).real


def helicity(theta, h):
    return np.array([np.cos(theta), 1j*h, -np.sin(theta)]) / np.sqrt(2)


# Zero-field emission tensor must be a multiple of the unit matrix.
T_zero, _ = moments(0.0)
isotropic = np.trace(T_zero).real / 3
assert np.allclose(T_zero, isotropic*np.eye(3), atol=1e-12)

# Lande factors and component strengths from the diagonalized model.
g_up, g_low = lande(2.5, 2, 0.5), lande(1.5, 1, 0.5)
for l, split, g in ((2, SPLIT_D, g_up), (1, SPLIT_P, g_low)):
    shift, _, M = manifold(l, split, TINY)
    assert np.allclose(shift/TINY, g*M, atol=2e-4)
d, detuning, weight, m_up, m_low = emission(TINY, cubic=False)
power = np.sum(abs(d)**2, axis=0)
power = 3 * power / power.sum()
change = np.rint(m_up[None, :] - m_low[:, None]).astype(int)
for f in range(4):
    for u in range(6):
        p = change[f, u]
        expected = strength(2.5, 1.5, m_up[u], p) if abs(p) < 2 else 0
        assert abs(power[f, u] - expected) < 2e-4

# Angular patterns of the pi and sigma groups.
for p in (-1, 0, 1):
    group = tensor(d, weight * (change == p))
    for theta in (0.0, 0.4, 1.1, np.pi/2):
        pattern = np.sin(theta)**2 if p == 0 else (1+np.cos(theta)**2)/2
        assert abs(both(group, theta)/np.trace(group).real - pattern) < 1e-6

# First-order centroids through circular and linear polarizers.
X = 2.5*3.5 - 1.5*2.5
g_eff = (g_up + g_low)/2 + (g_up - g_low)*X/4
T0, T1 = moments(TINY)
for theta in (0.0, 0.7, np.pi/3, np.pi/2, 2.5):
    for h in (-1, 1):
        e = helicity(theta, h)
        seen = through(T1, e) / through(T0, e) / TINY
        assert abs(seen - h*g_eff*np.cos(theta)) < 1e-3
    for turn in (0.0, 0.6, 1.3):
        e = np.array([np.cos(turn)*np.cos(theta), np.sin(turn),
                      -np.cos(turn)*np.sin(theta)])
        assert abs(through(T1, e)/through(T0, e)/TINY) < 1e-3
    assert abs(both(T1, theta)/both(T0, theta)/TINY) < 1e-3


def summary(b, cubic=True, kT=None):
    """Four even quantities and the circular degree along the field."""
    T0, T1 = moments(b, cubic, kT)
    right = through(T0, helicity(0, 1))
    left = through(T0, helicity(0, -1))
    even = np.array([T0[0, 0].real/isotropic - 1,
                     T0[2, 2].real/isotropic - 1,
                     both(T1, 0)/both(T0, 0),
                     both(T1, np.pi/2)/both(T0, np.pi/2)])
    return even, (right-left)/(right+left)


# Doubling the field: factor 4 for even quantities, 2 for circular degree.
isotropic /= 6 * np.mean(emission(0.0)[2])   # populations sum to one
for kT in (None, THERMAL):
    even_1, circular_1 = summary(1e-5, kT=kT)
    even_2, circular_2 = summary(2e-5, kT=kT)
    assert np.all(abs(even_2/even_1 - 4) < 0.02)
    assert abs(circular_2/circular_1 - 2) < 0.01

even, circular = summary(FIELD)
_, circular_mixing = summary(FIELD, cubic=False)
_, circular_thermal = summary(FIELD, kT=THERMAL)
frequency_part = 3*g_eff*FIELD/LINE
assert abs((circular-circular_mixing)/frequency_part - 1) < 0.02

# Selective population of M' = +5/2 and -5/2 must spoil the result.
d, detuning, weight, m_up, m_low = emission(TINY, cubic=False)
selected = tensor(d, weight * (abs(m_up) > 2)[None, :])
parallel, across = selected[2, 2].real, selected[1, 1].real
linear_degree = (parallel-across)/(parallel+across)
intensity_ratio = both(selected, 0)/both(selected, np.pi/2)
assert abs(linear_degree + 1) < 1e-6 and abs(intensity_ratio - 2) < 1e-6

# Worked example at the chosen field.
_, exact, _, m_up, m_low = emission(FIELD)
print(f"J', J pairs checked exactly against 3j symbols: {cases}")
print(f"line energy: {LINE:.3f} eV")
print(f"upper and lower splitting: {SPLIT_D:.3f}, {SPLIT_P:.3f} eV")
print(f"field energy b: {FIELD:.2e} eV")
print(f"Lande factors upper, lower: {g_up:.5f}, {g_low:.5f}")
print(f"effective factor g_eff: {g_eff:.5f}")
print("components: along, across = share of light seen that way")
print("  M'    M   p  strength  shift/eV    along   across")
largest_error = 0.0
sum_along = sum_across = 0.0
for p in (1, 0, -1):
    for m in np.arange(2.5, -3, -1):
        M = m - p
        if abs(M) > 1.5:
            continue
        s = strength(2.5, 1.5, m, p)
        shift = FIELD*(g_up*m - g_low*M)
        along = 0.0 if p == 0 else s/2
        side = s/2 if p == 0 else s/4
        sum_along += along
        sum_across += side
        f, u = np.argmin(abs(m_low-M)), np.argmin(abs(m_up-m))
        largest_error = max(largest_error, abs(exact[f, u]-shift))
        print(f"{m:4.1f} {M:4.1f} {p:3d}  {s:7.4f}  {shift:10.3e}"
              f"  {along:6.4f}  {side:6.4f}")
assert abs(sum_along-1) < 1e-12 and abs(sum_across-1) < 1e-12
assert largest_error < 2*FIELD**2/SPLIT_D
print(f"sum of shares along, across: {sum_along:.4f}, {sum_across:.4f}")
print(f"largest error of first-order shifts: {largest_error:.2e} eV")

sigma_shift = g_eff*FIELD
wavelength = constants.h*constants.c/(LINE*constants.e)*1e10
print(f"sigma+ centroid, first order: {sigma_shift:.4e} eV")
print(f"line wavelength in vacuum: {wavelength:.2f} angstrom")
print(f"sigma+ centroid: {-wavelength*sigma_shift/LINE:.4f} angstrom")
T0, T1 = moments(FIELD)
for h in (1, -1):
    e = helicity(0, h)
    value = through(T1, e)/through(T0, e)
    print(f"diagonalized centroid, helicity {h:+d}: {value:.4e} eV")
print(f"summed centroid along field: {even[2]:.3e} eV")
print(f"summed centroid across field: {even[3]:.3e} eV")
print(f"relative change, polarizer across field: {even[0]:.3e}")
print(f"relative change, polarizer parallel to field: {even[1]:.3e}")
print(f"circular degree along field: {circular:.4e}")
print(f"same without cubic frequency factor: {circular_mixing:.4e}")
print(f"frequency part 3 g_eff b / line energy: {frequency_part:.4e}")
print(f"thermal energy kT: {THERMAL:.3f} eV")
print(f"circular degree with thermal populations: {circular_thermal:.4e}")
print(f"only M'=+-5/2 filled, linear degree: {linear_degree:.3f}")
print(f"only M'=+-5/2 filled, along/across: {intensity_ratio:.3f}")
print("all assertions hold")
```

Running it gives:

```
J', J pairs checked exactly against 3j symbols: 21
line energy: 2.000 eV
upper and lower splitting: 0.005, 0.010 eV
field energy b: 5.00e-05 eV
Lande factors upper, lower: 1.20000, 1.33333
effective factor g_eff: 1.10000
components: along, across = share of light seen that way
  M'    M   p  strength  shift/eV    along   across
 2.5  1.5   1   0.5000   5.000e-05  0.2500  0.1250
 1.5  0.5   1   0.3000   5.667e-05  0.1500  0.0750
 0.5 -0.5   1   0.1500   6.333e-05  0.0750  0.0375
-0.5 -1.5   1   0.0500   7.000e-05  0.0250  0.0125
 1.5  1.5   0   0.2000  -1.000e-05  0.0000  0.1000
 0.5  0.5   0   0.3000  -3.333e-06  0.0000  0.1500
-0.5 -0.5   0   0.3000   3.333e-06  0.0000  0.1500
-1.5 -1.5   0   0.2000   1.000e-05  0.0000  0.1000
 0.5  1.5  -1   0.0500  -7.000e-05  0.0250  0.0125
-0.5  0.5  -1   0.1500  -6.333e-05  0.0750  0.0375
-1.5 -0.5  -1   0.3000  -5.667e-05  0.1500  0.0750
-2.5 -1.5  -1   0.5000  -5.000e-05  0.2500  0.1250
sum of shares along, across: 1.0000, 1.0000
largest error of first-order shifts: 1.20e-07 eV
sigma+ centroid, first order: 5.5000e-05 eV
line wavelength in vacuum: 6199.21 angstrom
sigma+ centroid: -0.1705 angstrom
diagonalized centroid, helicity +1: 5.5009e-05 eV
diagonalized centroid, helicity -1: -5.4991e-05 eV
summed centroid along field: -9.641e-08 eV
summed centroid across field: -2.217e-08 eV
relative change, polarizer across field: 5.750e-06
relative change, polarizer parallel to field: -2.005e-05
circular degree along field: -1.9174e-03
same without cubic frequency factor: -1.9999e-03
frequency part 3 g_eff b / line energy: 8.2500e-05
thermal energy kT: 0.025 eV
circular degree with thermal populations: -6.1174e-03
only M'=+-5/2 filled, linear degree: -1.000
only M'=+-5/2 filled, along/across: 2.000
all assertions hold
```
